Principal-component analysis of the sensitivity matrix, worked on Lindemann fall-off data

How to use this guide. At each line marked "Predict", cover what follows, write down your answer, and then read on.

1. Premises and conventions

A kinetic model has n positive rate constants k₁, …, kₙ and yields m positive outputs c₁, …, cₘ. An output may be a concentration at a chosen time, or a rate coefficient at a chosen pressure. Write aⱼ = ln kⱼ, with each kⱼ expressed in a fixed unit. A change of unit adds a constant to aⱼ and leaves every difference δaⱼ unchanged.

Assume that each ln cᵢ is a twice continuously differentiable function of a near a reference point. The sensitivity matrix at that point is

Sᵢⱼ = ∂ ln cᵢ / ∂ ln kⱼ.

It has one row for each output and one column for each rate constant. The response to a step δa is measured by the sum of squared relative changes,

Q = Σᵢ (δcᵢ/cᵢ)²,

where cᵢ in the denominator is the reference value.

2. From the response to a quadratic form

Predict: to lowest order, which matrix stands between δaᵀ and δa in Q?

Taylor's theorem gives the change of the logarithm:

δ ln cᵢ = Σⱼ Sᵢⱼ δaⱼ + O(|δa|²).

The relative change follows from it:

δcᵢ/cᵢ = exp(δ ln cᵢ) − 1 = (S δa)ᵢ + O(|δa|²).

Squaring and summing over i gives

Q = |S δa|² + O(|δa|³) = δaᵀ H δa + O(|δa|³), with H = SᵀS.

The matrix is therefore SᵀS, of size n × n. From here on, "≈" means that the terms of third and higher order in δa are dropped.

3. Principal axes

H is real and symmetric, because (SᵀS)ᵀ = SᵀS. The spectral theorem then supplies n orthonormal eigenvectors u₁, …, uₙ with real eigenvalues, H uₗ = λₗ uₗ.

Predict: can an eigenvalue be negative?

Multiply the eigenvalue equation from the left by uₗᵀ. The result is λₗ = uₗᵀSᵀS uₗ = |S uₗ|² ≥ 0, so none is negative. It also shows that λₗ = 0 holds exactly when S uₗ = 0.

Now expand the step in the eigenvectors, δa = Σₗ (uₗ·δa) uₗ. In δaᵀHδa the cross terms vanish by orthogonality, and what remains is

Q ≈ Σₗ λₗ (uₗ·δa)².

Each projection has a kinetic meaning. Since δaⱼ = δ ln kⱼ,

uₗ·δa = δ ln (k₁^uₗ₁ k₂^uₗ₂ ⋯ kₙ^uₗₙ).

An eigenvector thus names a product of powers of rate constants, and its eigenvalue says how strongly the outputs respond to that product.

Suppose the data accept every step with Q ≤ ε². No term of the sum is negative, so each one obeys λₗ(uₗ·δa)² ≤ ε². For λₗ > 0 this gives

|uₗ·δa| ≤ ε/√λₗ.

A large eigenvalue means a tight bound. A small eigenvalue means a loose one, and a zero eigenvalue gives no bound in this order. These bounds apply to steps small enough for the quadratic form to be used.

4. Reading a near-null vector of two rate constants

Take two rate constants, k_p and k_q, and let H have a near-null eigenvector (1, 1)/√2 with eigenvalue λ₂ much smaller than λ₁.

Predict: do the data determine the product k_p k_q or the ratio k_p/k_q?

In two dimensions the other eigenvector must be perpendicular to the first, so it is (1, −1)/√2 up to sign. The quadratic form becomes

Q ≈ (λ₁/2)(δa_p − δa_q)² + (λ₂/2)(δa_p + δa_q)²
= (λ₁/2)[δ ln(k_p/k_q)]² + (λ₂/2)[δ ln(k_p k_q)]².

The strong term contains the ratio. A step along (1, 1) multiplies both constants by the same factor, which leaves the ratio alone and changes the product. As λ₂ → 0, the data determine only the ratio.

If (1, −1)/√2 is the near-null vector, the two roles are exchanged. The strong term then contains δ ln(k_p k_q), and as λ₂ → 0 the data determine only the product.

The rule is this: a near-null vector names the change that the data do not see, and the determined combination is the one which that change leaves fixed.

5. A rate constant missing from the strong eigenvectors

Choose a threshold τ. Suppose the j-th entry uₗⱼ is zero in every eigenvector with λₗ > τ. Change kⱼ alone by a small step δaⱼ. Then uₗ·δa = uₗⱼ δaⱼ, and

Q ≈ (δaⱼ)² Σₗ λₗ uₗⱼ² ≤ τ (δaⱼ)² Σₗ uₗⱼ² = τ (δaⱼ)².

The last step uses the fact that the square matrix of orthonormal eigenvectors also has rows of unit length. A small threshold therefore makes the outputs insensitive to a small change of ln kⱼ.

Predict: does this prove that reaction j may be deleted?

It does not. Deletion sets kⱼ = 0, which sends aⱼ to −∞, far outside a Taylor expansion about the reference point. The eigenvectors select candidates for deletion. A candidate is redundant for the chosen outputs if a new calculation with kⱼ = 0 leaves them unchanged within the tolerance. Section 8 shows one candidate that passes this test and one that fails it.

6. The Lindemann rate coefficient

The setting is a model of cyclopropane, A, used as a carbon-bearing process gas in a heated deposition tube. The model lets it isomerise to propene, P, through an energised molecule A*:

A + M → A* + M, rate constant k₁
A* + M → A + M, rate constant k₋₁
A* → P, rate constant k₂

M is any gas molecule, and all are taken as equally effective in collisions. The gas is ideal, so the number density is [M] = p/(k_B T). It is held constant during each measurement. The quasi-steady-state condition for A* sets its production equal to its loss:

k₁[A][M] = (k₋₁[M] + k₂)[A*].

Solve for [A*] and define k_uni by the rate of product formation, k₂[A*] = k_uni[A]. This gives

k_uni = k₁k₂[M]/(k₋₁[M] + k₂).

The outputs are the values of k_uni at m pressures. A useful variable is the fraction of energised molecules that lose their energy by collision,

x = k₋₁[M]/(k₋₁[M] + k₂), 0 < x < 1.

With it, k_uni = (k₁k₂/k₋₁) x. The fraction x rises with pressure, tending to 0 at low pressure and to 1 at high pressure.

7. The sensitivity matrix and its eigenvectors

Predict: what are the three logarithmic sensitivities of k_uni?

Take the logarithm:

ln k_uni = ln k₁ + ln k₂ + ln[M] − ln(k₋₁[M] + k₂).

Differentiate term by term:

∂ ln k_uni/∂ ln k₁ = 1
∂ ln k_uni/∂ ln k₋₁ = −k₋₁[M]/(k₋₁[M] + k₂) = −x
∂ ln k_uni/∂ ln k₂ = 1 − k₂/(k₋₁[M] + k₂) = x

In the order (k₁, k₋₁, k₂), the row of S for pressure i is (1, −xᵢ, xᵢ).

Predict: which vector is perpendicular to every such row?

It is u₃ = (0, 1, 1)/√2, since −xᵢ + xᵢ = 0. Hence λ₃ = 0 for any set of pressures. By the rule of section 4, the data fix k₋₁ and k₂ at most through their ratio. Here the statement also holds for finite steps: multiply k₋₁ and k₂ by a common factor, and the factor cancels between numerator and denominator of k_uni.

The other two eigenvectors are perpendicular to u₃, so they have the form (α, −β, β). A row of S acting on such a vector gives α + 2xᵢβ. Define X = Σxᵢ and Y = Σxᵢ². Multiplication by Sᵀ then turns the eigenvalue equation into two conditions:

mα + 2Xβ = λα
Xα + 2Yβ = λβ

The second component of the eigenvalue equation is the negative of the third and adds nothing new. A nonzero solution requires (m − λ)(2Y − λ) − 2X² = 0, or

λ² − (m + 2Y)λ + 2(mY − X²) = 0.

The two roots are

λ₁,₂ = (m + 2Y)/2 ± √[(m + 2Y)²/4 − 2(mY − X²)],

with the plus sign for λ₁. If α were zero, the first condition would make β zero too, because X > 0. So α is nonzero, and the ratio r = β/α is

r = (λ − m)/(2X).

The normalised eigenvectors are

u = (1, −r, r)/√(1 + 2r²),

and each one names the combination k₁(k₂/k₋₁)^r.

Predict: when does λ₂ vanish as well?

The product of the roots is λ₁λ₂ = 2(mY − X²). With the mean x̄ = X/m, the bracket can be rewritten as

mY − X² = m Σᵢ (xᵢ − x̄)².

It vanishes exactly when all xᵢ are equal. Since x rises strictly with [M], this means that all measurements were made at one number density. Two different densities suffice to make λ₂ positive. The data then constrain two combinations, k₁ and k₂/k₋₁.

8. The two pressure limits

High pressure. Let every xᵢ tend to 1. Each row of S tends to (1, −1, 1), and X and Y both tend to m. The quadratic equation becomes λ² − 3mλ = 0, so λ₁ → 3m and λ₂ → 0. For the strong vector r → 1, and u₁ → (1, −1, 1)/√3. The determined combination is k₁k₂/k₋₁, which is also the limit of k_uni.

Predict: if k₋₁ is held fixed in this limit, what remains determined of k₁ and k₂?

The rows shorten to (1, 1). The null vector is (1, −1)/√2, so only the product k₁k₂ is determined. If instead k₁ is held fixed at any pressure, the rows for (k₋₁, k₂) are (−xᵢ, xᵢ). The null vector is (1, 1)/√2, and only the ratio k₋₁/k₂ is determined. One mechanism thus shows both cases of section 4.

Low pressure. Let every xᵢ tend to 0. Each row tends to (1, 0, 0), and the strong eigenvector tends to (1, 0, 0) with λ₁ → m. Both k₋₁ and k₂ are now missing from the strong eigenvector, and both are candidates for deletion.

Predict: which of the two reactions can be deleted?

Set k₋₁ = 0. The rate coefficient becomes k₁[M], which is the old value divided by 1 − x. The relative change is x/(1 − x), and it tends to 0 with x. Deactivation is redundant for these data.

Set k₂ = 0 instead. The rate coefficient becomes zero, the relative change is −1 at every pressure, and Q = m. The product-forming step cannot be deleted, although k_uni is insensitive to small changes of its rate constant.

9. Numerical illustration

Take m = 5 pressures at T = 760 K. The rate constants at this temperature are assumed model parameters: k₁ = 5 × 10⁻²¹ cm³ s⁻¹, k₋₁ = 10⁻¹⁰ cm³ s⁻¹ and k₂ = 10⁷ s⁻¹. The results below belong to this model.

The fraction x equals 1/2 where k₋₁[M] = k₂, at the pressure k₂k_BT/k₋₁ = 1050 Pa. The chosen pressures lie on both sides of it:

p = 100 Pa: x = 0.0870, k_uni = 4.35 × 10⁻⁵ s⁻¹
p = 300 Pa: x = 0.222, k_uni = 1.11 × 10⁻⁴ s⁻¹
p = 1000 Pa: x = 0.488, k_uni = 2.44 × 10⁻⁴ s⁻¹
p = 3000 Pa: x = 0.741, k_uni = 3.70 × 10⁻⁴ s⁻¹
p = 10000 Pa: x = 0.905, k_uni = 4.53 × 10⁻⁴ s⁻¹

The sums are X = 2.44 and Y = 1.66. The quadratic equation of section 7 gives

λ₁ = 7.72, λ₂ = 0.608, λ₃ = 0.

The exponents are r₁ = 0.556 and r₂ = −0.899. In the order (k₁, k₋₁, k₂), the eigenvectors are

u₁ = (0.786, −0.437, 0.437)
u₂ = (0.618, 0.556, −0.556)
u₃ = (0, 1, 1)/√2

Predict: how does k_uni change at the lowest and at the highest pressure for a small positive step along u₂?

The relative change per unit step is (1 + 2r₂x)/√(1 + 2r₂²). It is 0.522 at the lowest pressure and −0.388 at the highest. The step raises one end of the fall-off curve and lowers the other, so it changes the shape of the curve. Along u₁ the relative change is positive at every pressure, because r₁ is positive.

To check the quadratic form, recompute k_uni after a finite step. Dividing the new value by the old one gives

k_uni(new)/k_uni(old) = exp(δa₁ + δa₂)/[x exp(δa₋₁) + (1 − x) exp(δa₂)],

where the subscripts of δa are those of the rate constants. Take a step of length 0.01 along each eigenvector in turn:

Along u₁: λ₁ × (step)² = 7.72 × 10⁻⁴, recomputed Q = 7.81 × 10⁻⁴
Along u₂: λ₂ × (step)² = 6.08 × 10⁻⁵, recomputed Q = 6.09 × 10⁻⁵
Along u₃: both are 0, because k₋₁ and k₂ change by a common factor

In the first two cases the quadratic form and the recomputed response agree within 2 per cent.

For equal Q in the quadratic form, a step along u₂ must be longer than one along u₁ by the factor √(λ₁/λ₂) = 3.56. By section 3, the five model data therefore bound the projection |u₁·δa| by ε/√λ₁, bound |u₂·δa| by the larger value ε/√λ₂, and leave the common scale of k₋₁ and k₂ undetermined.